**Band-bottom mass of an s-orbital chain: numerical tests**

The program tests the result \(m^*=\hbar^2/(2ta^2)\) for a chain of orthonormal s orbitals with spacing \(a\) and nearest-neighbour matrix element \(-t\). It asserts that the levels of a diagonalized 60-site ring agree with \(\varepsilon-2t\cos ka\), where \(\varepsilon\) is the on-site energy and \(k\) the wave number. It then extracts the mass from the lowest gap of a 400-site ring, from the lowest gap of an open chain, and from the displacement of a wave packet under a constant force. For \(t=1.0\) eV and \(a=0.30\) nm the formula gives 0.42333 free-electron masses; the two gaps give 0.42334 and the packet 0.42363, all within the asserted tolerances. Further assertions cover the reversed sign of the hopping, other values of \(t\) and \(a\), and the error of the parabolic approximation at \(ka=\pi/6\). Two extended formulas are also asserted: second-neighbour hopping of 0.10 eV lowers the mass to 0.3024, and a neighbour overlap of 0.10 raises it to 0.5542 free-electron masses for \(\varepsilon=1.0\) eV. At fixed \(t\) the latter value depends on \(\varepsilon\) as well as on the overlap.

## Program and output

```python
# Result under test: a chain of orthonormal s orbitals with spacing a and
# nearest-neighbour matrix element -t has band-bottom effective mass
#     m* = hbar^2 / (2 t a^2).
# Symbols: eps = on-site energy, t2 = second-neighbour hopping magnitude,
# s = overlap of neighbouring orbitals, k = wave number.
# Energies in eV, lengths in nm, times in fs; masses in free-electron masses.
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

HBAR = const.hbar / const.e * 1e15                       # eV fs
HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2
ELECTRON_MASS = HBAR**2 / HBAR2_OVER_ME                  # eV fs^2 / nm^2


def ring_matrix(n_sites, onsite, first, second=0.0):
    """Periodic matrix with given diagonal, first and second neighbours."""
    shift = np.roll(np.eye(n_sites), 1, axis=0)
    shift2 = shift @ shift
    return (onsite * np.eye(n_sites) + first * (shift + shift.T)
            + second * (shift2 + shift2.T))


def ring_mass(hamiltonian, spacing, overlap=None):
    """Mass from the lowest excitation: gap = hbar^2 (2 pi/L)^2 / (2 m)."""
    levels, states = eigh(hamiltonian, overlap)
    length = len(levels) * spacing
    gap = levels[1] - levels[0]
    mass = HBAR2_OVER_ME * (2 * np.pi / length)**2 / (2 * gap)
    return mass, states[:, 0]


def formula_mass(hopping, spacing):
    return HBAR2_OVER_ME / (2 * hopping * spacing**2)


t, a, eps = 1.0, 0.30, 1.0
t2, s = 0.1, 0.1
N = 400
m_formula = formula_mass(t, a)

# Dispersion against diagonalization of a small ring
n_small = 60
small_levels = np.linalg.eigvalsh(ring_matrix(n_small, eps, -t))
ka_grid = 2 * np.pi * np.arange(n_small) / n_small
assert np.allclose(small_levels, np.sort(eps - 2 * t * np.cos(ka_grid)),
                   atol=1e-10)

# Mass from a large ring; finite-size error is about (2 pi/N)^2/12 = 2e-5
m_ring, ground = ring_mass(ring_matrix(N, eps, -t), a)
assert abs(m_ring / m_formula - 1) < 1e-4
assert np.all(ground * np.roll(ground, 1) > 0)

# Mass from an open chain treated as a box whose walls are at sites 0 and N+1
open_chain = (eps * np.eye(N) - t * np.eye(N, k=1) - t * np.eye(N, k=-1))
box_levels = np.linalg.eigvalsh(open_chain)
box_length = (N + 1) * a
m_box = (3 * HBAR2_OVER_ME * np.pi**2
         / (2 * box_length**2 * (box_levels[1] - box_levels[0])))
assert abs(m_box / m_formula - 1) < 1e-4

# Mass from the displacement of a packet starting at rest under a force
force, duration, width_sites = 0.003, 60.0, 30.0
x = a * (np.arange(N) - (N - 1) / 2)
packet = np.exp(-x**2 / (4 * (width_sites * a)**2))
packet = packet / np.linalg.norm(packet)
energies, modes = np.linalg.eigh(open_chain - force * np.diag(x))
phases = np.exp(-1j * energies * duration / HBAR)
final = modes @ (phases * (modes.T @ packet))
displacement = np.sum(x * np.abs(final)**2) - np.sum(x * packet**2)
m_packet = force * duration**2 / (2 * displacement) / ELECTRON_MASS
ka_reached = force * duration * a / HBAR
# Finite ka and finite packet width change the mass by somewhat under 1e-3
assert abs(m_packet / m_formula - 1) < 2e-3

# Reversed sign of hopping: alternating ground state, same mass
m_flipped, ground_flipped = ring_mass(ring_matrix(N, eps, t), a)
assert np.all(ground_flipped * np.roll(ground_flipped, 1) < 0)
assert abs(m_flipped / m_formula - 1) < 1e-4

# Scaling with hopping and with spacing
t_half, a_large = 0.5 * t, 0.40
m_half_t, _ = ring_mass(ring_matrix(N, eps, -t_half), a)
m_large_a, _ = ring_mass(ring_matrix(N, eps, -t), a_large)
assert abs(m_half_t / formula_mass(t_half, a) - 1) < 1e-4
assert abs(m_large_a / formula_mass(t, a_large) - 1) < 1e-4

# Second-neighbour hopping
m_second, _ = ring_mass(ring_matrix(N, eps, -t, -t2), a)
m_second_formula = HBAR2_OVER_ME / (2 * (t + 4 * t2) * a**2)
assert abs(m_second / m_second_formula - 1) < 1e-4

# Overlapping orbitals: generalized eigenvalue problem
m_overlap, _ = ring_mass(ring_matrix(N, eps, -t), a,
                         ring_matrix(N, 1.0, s))
m_overlap_formula = (HBAR2_OVER_ME * (1 + 2 * s)**2
                     / (2 * (t + s * eps) * a**2))
assert abs(m_overlap / m_overlap_formula - 1) < 1e-4

# Parabola against the true level of the small ring at ka = pi/6
mode = 5
ka = 2 * np.pi * mode / n_small
true_rise = small_levels[2 * mode] - small_levels[0]
parabola_rise = HBAR2_OVER_ME * (ka / a)**2 / (2 * m_formula)
excess = parabola_rise / true_rise - 1
# The next term of the series is of order (ka)^4/240 = 3e-4
assert abs(excess - ka**2 / 12) < 1e-3

print(f"hopping magnitude t = {t:.2f} eV")
print(f"spacing a = {a:.2f} nm")
print(f"on-site energy eps = {eps:.2f} eV")
print(f"hbar^2/m_e = {HBAR2_OVER_ME:.6f} eV nm^2")
print(f"band bottom (60-site ring) = {small_levels[0]:.4f} eV")
print(f"band top (60-site ring) = {small_levels[-1]:.4f} eV")
print(f"band width = {small_levels[-1] - small_levels[0]:.4f} eV")
print(f"curvature 2 t a^2 = {2 * t * a**2:.4f} eV nm^2")
print(f"m* from formula = {m_formula:.5f} m_e")
print(f"m* from formula = {m_formula * const.m_e:.4e} kg")
print(f"sites in large ring and open chain = {N}")
print(f"m* from ring levels = {m_ring:.5f} m_e")
print(f"m* from box levels = {m_box:.5f} m_e")
print(f"packet: force = {force:.4f} eV/nm")
print(f"packet: duration = {duration:.1f} fs")
print(f"packet: initial rms width = {width_sites * a:.2f} nm")
print(f"packet: displacement = {displacement:.4f} nm")
print(f"packet: final mean ka = {ka_reached:.4f} rad")
print(f"m* from packet = {m_packet:.5f} m_e")
print(f"m* with reversed hopping sign = {m_flipped:.5f} m_e")
print(f"parabola check: ka = {ka:.4f} rad")
print(f"parabola check: true rise = {true_rise:.5f} eV")
print(f"parabola check: parabolic rise = {parabola_rise:.5f} eV")
print(f"parabola check: excess = {100 * excess:.2f} %")
print(f"parabola check: (ka)^2/12 = {100 * ka**2 / 12:.2f} %")
print(f"m* for t = {t_half:.2f} eV, a = {a:.2f} nm: {m_half_t:.4f} m_e")
print(f"m* for t = {t:.2f} eV, a = {a_large:.2f} nm: {m_large_a:.4f} m_e")
print(f"second-neighbour hopping t2 = {t2:.2f} eV")
print(f"m* with t2, ring = {m_second:.4f} m_e")
print(f"m* with t2, formula = {m_second_formula:.4f} m_e")
print(f"neighbour overlap s = {s:.2f} (dimensionless)")
print(f"m* with overlap, ring = {m_overlap:.4f} m_e")
print(f"m* with overlap, formula = {m_overlap_formula:.4f} m_e")
print("OK")
```

Output:

```
hopping magnitude t = 1.00 eV
spacing a = 0.30 nm
on-site energy eps = 1.00 eV
hbar^2/m_e = 0.076200 eV nm^2
band bottom (60-site ring) = -1.0000 eV
band top (60-site ring) = 3.0000 eV
band width = 4.0000 eV
curvature 2 t a^2 = 0.1800 eV nm^2
m* from formula = 0.42333 m_e
m* from formula = 3.8563e-31 kg
sites in large ring and open chain = 400
m* from ring levels = 0.42334 m_e
m* from box levels = 0.42334 m_e
packet: force = 0.0030 eV/nm
packet: duration = 60.0 fs
packet: initial rms width = 9.00 nm
packet: displacement = 2.2420 nm
packet: final mean ka = 0.0820 rad
m* from packet = 0.42363 m_e
m* with reversed hopping sign = 0.42334 m_e
parabola check: ka = 0.5236 rad
parabola check: true rise = 0.26795 eV
parabola check: parabolic rise = 0.27416 eV
parabola check: excess = 2.32 %
parabola check: (ka)^2/12 = 2.28 %
m* for t = 0.50 eV, a = 0.30 nm: 0.8467 m_e
m* for t = 1.00 eV, a = 0.40 nm: 0.2381 m_e
second-neighbour hopping t2 = 0.10 eV
m* with t2, ring = 0.3024 m_e
m* with t2, formula = 0.3024 m_e
neighbour overlap s = 0.10 (dimensionless)
m* with overlap, ring = 0.5542 m_e
m* with overlap, formula = 0.5542 m_e
OK
```
